Infinite clusters in bond percolation on a Bethe lattice

**Question**

A Bethe lattice of coordination three is an infinite connected network in which every node has three bonds and no set of bonds forms a closed loop. Between any two nodes there is therefore one path and no other. Each bond is open with probability p and closed with probability 1 − p, independently of all other bonds. Nodes joined by open bonds form a cluster; a node whose three bonds are all closed is a cluster of one.

One node is chosen without regard to which bonds are open. Its depth is zero, and the depth of any other node is the number of bonds on the path to it from the chosen node. A branch is one of the three bonds at the chosen node together with everything beyond that bond. Take p = 0.6 unless told otherwise. All quantities are pure numbers.

**Part (a)**

*Let Q_n be the probability that no node at depth n is joined to the chosen node through a given branch. Let Q be the probability that only finitely many nodes are joined to it through that branch. Show that Q_n tends to Q as n grows.*

**Answer.** Consider first what a finite branch cluster means in terms of depth. The given branch has one node at depth 1, two at depth 2, four at depth 3, and 2ⁿ⁻¹ at depth n. The number of nodes down to any fixed depth is finite.

If infinitely many nodes are joined through the branch, they cannot all lie above some fixed depth n, so at least one lies at depth n or deeper. The open path to that node passes through a node at depth n, which is then joined as well. Hence every depth is reached. Conversely, if every depth is reached, there is at least one joined node at each depth, and their number is infinite. The branch is thus finite if and only if some depth is not reached.

Let F_n be the event that depth n is not reached. If depth n is not reached, neither is depth n + 1, because a path to the deeper node would pass through depth n. The events are therefore nested, each F_n being contained in F_{n+1}, and the event "the branch is finite" is the union of them all. The probability of a union of growing events is the limit of their probabilities, so

Q = lim Q_n as n → ∞,

and the Q_n never decrease. At depth zero there is the chosen node itself, which is reached without any bond, so the sequence starts from Q_0 = 0.

**Part (b)**

*Find an equation that gives Q_{n+1} from Q_n, and evaluate Q_1, Q_2 and Q_3.*

**Answer.** There are two separate ways in which a branch can fail to reach depth n + 1.

The first bond may be closed. This has probability 1 − p, and nothing beyond the bond matters.

The first bond may be open, with probability p. The node behind it has two further bonds, each starting an onward branch of the same structure as the original. Depth n + 1 seen from the chosen node is depth n seen from this next node, so both onward branches must fail to reach depth n. They share no bonds, and with no loops there is no way round from one to the other. Their failures are independent, with joint probability Q_n².

Adding the two cases gives

Q_{n+1} = 1 − p + p Q_n².

With p = 0.6 and Q_0 = 0,

Q_1 = 0.4 + 0.6 × 0² = 0.4,

Q_2 = 0.4 + 0.6 × 0.4² = 0.4 + 0.096 = 0.496,

Q_3 = 0.4 + 0.6 × 0.496² = 0.4 + 0.14761 = 0.54761.

The power of Q_n is two and not three, because one of the three bonds at the next node has been used to arrive there.

**Part (c)**

*Find Q. Two values satisfy the limiting equation; prove which of them is the probability.*

**Answer.** Since Q_n and Q_{n+1} have the same limit Q, the recursion becomes

Q = 1 − p + p Q².

Moving all terms to one side gives

p Q² − Q + (1 − p) = 0.

The value Q = 1 is a solution, since p − 1 + 1 − p = 0, so (Q − 1) is a factor. The other factor must supply p Q² and the constant 1 − p:

(Q − 1)[p Q − (1 − p)] = p Q² − (1 − p)Q − p Q + (1 − p) = p Q² − Q + (1 − p).

The two solutions are therefore

Q = 1 and Q = (1 − p)/p = 0.4/0.6 = 2/3.

The equation alone does not decide between them. The starting value Q_0 = 0 does. Write the distance from the lower solution as

e_n = 2/3 − Q_n, with e_0 = 2/3.

Substituting Q_n = 2/3 − e_n into the recursion gives

e_{n+1} = 2/3 − 0.4 − 0.6 (2/3 − e_n)²

= 2/3 − 0.4 − 0.6 × 4/9 + 0.6 × (4/3) e_n − 0.6 e_n².

The constant terms cancel, because 0.4 + 0.6 × 4/9 = 2/5 + 4/15 = 2/3. What remains is

e_{n+1} = e_n (0.8 − 0.6 e_n).

If e_n lies between 0 and 2/3, the bracket lies between 0.4 and 0.8. Then e_{n+1} is positive and smaller than 0.8 e_n, and so lies in the same range. As e_0 = 2/3, this holds at every step, and

0 < e_n ≤ (2/3) × 0.8ⁿ.

The right side tends to zero, so Q_n rises to 2/3 and never passes it. Hence

Q = 2/3.

The solution Q = 1 would describe a network in which no branch is infinite. The sequence of true probabilities does not approach it at this value of p.

**Part (d)**

*Show that the chosen node belongs to an infinite cluster with probability 19/27. Is there just one infinite cluster?*

**Answer.** The chosen node has three branches. Its cluster consists of the node itself and whatever is joined through each branch, so the cluster is finite if and only if all three branches are finite. The branches share no bonds and are independent. The probability of a finite cluster is

Q³ = (2/3)³ = 8/27 ≈ 0.2963,

and the probability of an infinite one is

P = 1 − Q³ = 1 − 8/27 = 19/27 ≈ 0.7037.

This is the required result. Here the power is three, since the chosen node was not entered through any of its bonds.

The same reasoning at finite depth gives 1 − Q_n³ for the probability that the cluster reaches depth n. For n = 1 this is 1 − 0.4³ = 0.936, the probability that at least one of three bonds is open. It falls to 0.8358 at n = 3, 0.7273 at n = 10, 0.7061 at n = 20 and 0.7037 at n = 40. For depth 3 the value can also be found without the recursion, by adding the probabilities of all configurations of the 3 + 6 + 12 = 21 bonds in which depth 3 is reached. That sum is 0.835785, in agreement with 1 − Q_3³.

The infinite cluster need not be the only one. Take two neighbouring nodes with a closed bond between them. Each has two other branches, and at least one of these is infinite with probability 1 − Q² = 5/9. Both nodes then lie in infinite clusters with probability

(1 − p)(1 − Q²)² = (2/5) × (25/81) = 10/81.

As the closed bond was the only path between them, these are two different clusters. This probability is not zero, so separate infinite clusters do occur side by side.

**Part (e)**

*Find P for every p from 0 to 1. Describe its behaviour just above the threshold and near p = 1.*

**Answer.** The recursion of part (b) holds for any p. Its limit is a solution of the equation in part (c) lying between 0 and 1. For p > 0 the candidates are 1 and r = (1 − p)/p.

If 0 < p < 1/2, then r > 1, which cannot be a probability. If p = 1/2, then r = 1 and the two solutions coincide. In both cases Q = 1. For p = 0 all bonds are closed and again Q = 1. Therefore

P = 0 for p ≤ 1/2.

If p > 1/2, then r < 1. Suppose Q_n ≤ r, which is true for Q_0 = 0. The right side of the recursion does not decrease when Q_n increases, so

Q_{n+1} ≤ 1 − p + p r² = r,

where the last equality holds because r solves the limiting equation. All Q_n stay at or below r, and so does their limit. The solution 1 is excluded, which leaves Q = r and

P = 1 − [(1 − p)/p]³ for p > 1/2.

The threshold has a simple meaning. A node entered through one bond has two onward bonds, of which 2p are open on average. At p = 1/2 each such node hands on one open bond on average. At p = 0.6 it hands on 1.2, and a branch can continue for ever, though it need not.

Just above the threshold put p = 1/2 + d with d small and positive. Then

(1 − p)/p = (1/2 − d)/(1/2 + d) = (1 − 2d)/(1 + 2d) ≈ 1 − 4d,

and to first order in d

P ≈ 1 − (1 − 4d)³ ≈ 12 d.

The probability rises from zero continuously and with finite slope. The linear form holds close to the threshold only: at p = 0.6, where d = 0.1, it would give 1.2, which is not a possible probability.

Near p = 1 the ratio (1 − p)/p is close to 1 − p, so P ≈ 1 − (1 − p)³. To this order the node fails to belong to an infinite cluster only when its own three bonds are all closed.

**Part (f)**

*Obtain the probability of a finite cluster again, by adding up the probabilities of all finite clusters that contain the chosen node.*

**Answer.** Consider a cluster of s nodes. Having no loops, it is held together by s − 1 open bonds. Let t be the number of closed bonds on its boundary. The s nodes have 3s bond ends in total. Each open bond uses two of them and each boundary bond uses one:

3s = 2(s − 1) + t, so t = s + 2.

If a_s is the number of different clusters of s nodes that contain the chosen node, the probability that its cluster has s nodes is

W_s = a_s pˢ⁻¹ (1 − p)ˢ⁺² = (1 − p)³ a_s gˢ⁻¹, with g = p(1 − p).

The first counts are a_1 = 1, a_2 = 3 and a_3 = 9. For s = 3 the chosen node is either the middle one, in 3 ways, or an end, in 3 × 2 = 6 ways. At p = 0.6,

W_1 = 0.4³ = 0.0640,

W_2 = 3 × 0.6 × 0.4⁴ = 0.0461,

W_3 = 9 × 0.6² × 0.4⁵ = 0.0332.

Their sum is 0.1433, about half of the full finite-cluster probability.

To sum over all sizes, let b_k be the number of ways in which a branch can contribute k nodes, and define

B(g) = b_0 + b_1 g + b_2 g² + …

A branch contributes nothing in one way, so b_0 = 1. Otherwise it contributes its first node, which gives a factor g, and whatever its two onward branches contribute, which gives B². Hence

B = 1 + g B².

This quadratic equation has the solutions [1 ± √(1 − 4g)]/(2g). As g → 0 the series must tend to b_0 = 1. The upper sign diverges there, while the lower sign gives 1, so

B = [1 − √(1 − 4g)]/(2g).

The power series of this expression converges for g < 1/4, and g = 0.24 lies inside that range. The chosen node has three branches, so the sum of a_s gˢ⁻¹ over all s is B³.

The square root simplifies, because 1 − 4p(1 − p) = (2p − 1)². For p > 1/2 its positive root is 2p − 1, and

B = [1 − (2p − 1)]/[2p(1 − p)] = 2(1 − p)/[2p(1 − p)] = 1/p.

The finite-cluster probability is then

(1 − p)³ B³ = [(1 − p)/p]³,

which is 8/27 at p = 0.6, as in part (d). For 0 < p < 1/2 the positive root is 1 − 2p. This gives B = 2p/[2p(1 − p)] = 1/(1 − p) and a total of 1: every cluster is finite with probability one. The change of form at p = 1/2 comes from the sign of 2p − 1, and no choice between two probabilities has to be made.

Direct summation at p = 0.6 gives 0.2401 for clusters of up to 10 nodes, 0.2962 for up to 100 and 0.2963 for up to 1500. Few finite clusters are large: those with more than 100 nodes account for about 0.0001 of the total probability.

**Part (g)**

*A thin conducting film is modelled as a network in which each grain touches three others and each contact conducts with probability 0.6. Discuss whether 19/27 may be used for the share of grains in a connected network that spans the film.*

**Answer.** The result rests on independent bonds and on the absence of loops. The second assumption is the serious one for a film, because grains in a plane that touch three neighbours form short closed rings.

The effect of loops can be judged from two simulated networks, with three bonds per node and p = 0.6 held fixed in both. In the first, 400 000 nodes were connected at random, so that most loops are long and the surroundings of a typical node look like a tree. The largest cluster held a share 0.7053 of the nodes, which differs from 19/27 by 0.2% of that value.

The second network was the honeycomb lattice, whose smallest loops have six bonds. With 40 000 nodes the largest cluster held a share 0.0264 on average over ten samples, or about 1060 nodes. With 1 000 000 nodes it held a share 0.0023 in one sample, or about 2300 nodes. The network grew by a factor of 25 and the largest cluster by a factor of about two. This indicates, without proving it, that the honeycomb lattice has no infinite cluster at p = 0.6.

The reason for the difference can be seen in the count of part (b). On a tree every open onward bond leads to a new node. In a network with short loops some onward bonds lead back to nodes already in the cluster and, whether open or closed, do nothing to extend it. The coordination number and p therefore do not fix the answer by themselves. For a planar film of this kind 19/27 should not be used; in the honeycomb case it is wrong in kind, predicting a spanning network where the simulation shows small separate clusters. Contacts in a real film may also be correlated, for instance through uneven thickness, and the independence of the bonds then fails too. The size of that effect depends on the film and is not estimated here.

A finite tree is no substitute for the infinite lattice either. Down to depth n it has 1 + 3(2ⁿ − 1) nodes, of which 3 × 2ⁿ⁻¹ lie on the surface, a share that tends to one half. A surface node has a single bond and is cut off with probability 0.4, already more than 8/27. The value 19/27 describes a node far from any surface.

Finally, belonging to an infinite cluster is not the same as carrying current. A steady current that enters a node must leave it by another bond, so on the tree a node can lie on a current path between distant electrodes only if at least two of its branches are infinite. One infinite branch and two finite ones occur with probability

3 Q² (1 − Q) = 3 × (4/9) × (1/3) = 12/27.

Such a node belongs to an infinite cluster but sits on a dead end. The share that could carry current is at most 19/27 − 12/27 = 7/27, so even on the Bethe lattice most nodes of the infinite clusters carry none.

The values of Q_n, the cluster sums and the simulated shares are listed in the numerical output.

Numbers as computed

```
All numbers are dimensionless.
bond probability p = 0.6 = 3/5
branch failure probability Q = 2/3 = 0.666667
finite-cluster probability Q^3 = 8/27 = 0.296296
infinite-cluster probability P = 19/27 = 0.703704
Depth n, Q_n, probability that the node reaches depth n:
  n =  1  Q_n = 0.400000  reach = 0.936000
  n =  2  Q_n = 0.496000  reach = 0.877976
  n =  3  Q_n = 0.547610  reach = 0.835785
  n =  5  Q_n = 0.601788  reach = 0.782063
  n = 10  Q_n = 0.648487  reach = 0.727289
  n = 20  Q_n = 0.664827  reach = 0.706149
  n = 40  Q_n = 0.666646  reach = 0.703732
Exact enumeration of all bond configurations:
  depth 1: reach = 0.936000
  depth 2: reach = 0.877976
  depth 3: reach = 0.835785
Clusters holding the chosen node, sizes 1 to 7: [1, 3, 9, 28, 90, 297, 1001]
Probability that the cluster has at most s nodes:
  s =    1  sum = 0.064000
  s =    2  sum = 0.110080
  s =    3  sum = 0.143258
  s =   10  sum = 0.240100
  s =  100  sum = 0.296162
  s = 1500  sum = 0.296296
finite-cluster sum at p = 0.4: 1.000000
finite-cluster sum at p = 0.7: 0.078717
random graph, 400000 nodes, three bonds each:
  share in largest cluster = 0.7053
Honeycomb lattice at the same p, share in largest cluster:
  40000 nodes, mean of 10 samples: 0.0264
  1000000 nodes, one sample: 0.0023
```
